# Telling inverse-root from inverse-radius coalescence stress with ten percent errors: a program that tests the result

```python
"""
Result under test: stresses sigma = A*R**(-p) with relative random error s and
unknown A separate p = 1/2 from p = 1 by Z = sqrt(S)/(2 s) standard deviations,
where S is the sum of squared deviations of ln R from its mean.
Two single stresses need R_max/R_min = exp(2*sqrt(2)*Z*s).
Z = 2: expected exponents two standard deviations apart.
Z = 4: midpoint exponent 3/4 two standard deviations from either law.
R: island radius (half the island side), M: biaxial modulus, gap: closed gap.
Units: nm, GPa, and J/m^2 = GPa nm. Material inputs are rough values for bcc W.
"""
import itertools
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm

rng = np.random.default_rng(2024)
s = 0.10
C11, C12, C44 = 520.0, 205.0, 160.0
gamma_s, gamma_gb = 3.0, 1.0
gap = 0.10
R_min = 10.0
N = 6


# ---------- elasticity and the two scaling laws ----------
def film_energy_density(strain, normal):
    """Cubic elastic energy at equal in-plane strains, free to relax along normal."""
    n = np.array(normal, float)
    n /= np.linalg.norm(n)
    nn = np.outer(n, n)

    def energy(e_normal):
        e = strain * (np.eye(3) - nn) + e_normal * nn
        d = np.diag(e)
        shear2 = e[0, 1]**2 + e[0, 2]**2 + e[1, 2]**2
        cross = d[0] * d[1] + d[0] * d[2] + d[1] * d[2]
        return 0.5 * C11 * np.sum(d**2) + C12 * cross + 2 * C44 * shear2

    # the energy is a parabola in the normal strain: take its exact minimum
    f0, fp, fm = energy(0.0), energy(strain), energy(-strain)
    slope, curv = (fp - fm) / 2, (fp + fm - 2 * f0) / 2
    return f0 - slope**2 / (4 * curv)


M = C11 + C12 - 2 * C12**2 / C11
M111 = film_energy_density(0.01, (1, 1, 1)) / 0.01**2
assert abs(film_energy_density(0.01, (0, 0, 1)) / 0.01**2 / M - 1) < 1e-9
dgamma = 2 * gamma_s - gamma_gb


def bound_by_counting(R, height, n=4):
    """Stress at which a periodic n x n array gains nothing by closing its gaps."""
    face = 2 * R * height
    surface_before = n * n * 4 * face * gamma_s
    surface_after = n * n * 2 * face * gamma_gb
    volume = n * n * (2 * R)**2 * height

    def balance(g):
        elastic = volume * film_energy_density(g / (2 * R), (0, 0, 1))
        return surface_after + elastic - surface_before

    g = brentq(balance, 1e-4, 10 * R)
    e, de = g / (2 * R), 1e-5
    sigma = (film_energy_density(e + de, (0, 0, 1))
             - film_energy_density(e - de, (0, 0, 1))) / (4 * de)
    return sigma, g


for R, height in ((5.0, 3.0), (10.0, 10.0), (40.0, 15.0)):
    sig, g = bound_by_counting(R, height)
    assert abs(sig / np.sqrt(M * dgamma / R) - 1) < 1e-6
    assert abs(g / (2 * np.sqrt(dgamma * R / M)) - 1) < 1e-6
# stress of a fixed gap, from the energy derivative
for R in (10.0, 30.0):
    e, de = gap / (2 * R), 1e-5
    sig = (film_energy_density(e + de, (0, 0, 1))
           - film_energy_density(e - de, (0, 0, 1))) / (4 * de)
    assert abs(sig / (M * gap / (2 * R)) - 1) < 1e-6


# ---------- statistics of the fitted exponent ----------
def exponent_sd(x, err=s):
    """Standard deviation of p from the covariance of the two-parameter fit."""
    design = np.column_stack([np.ones(len(x)), -np.asarray(x)])
    return err * np.sqrt(np.linalg.inv(design.T @ design)[1, 1])


def even_range(n, Z, err=s):
    return 2 * Z * err * np.sqrt(12 * (n - 1) / (n * (n + 1)))


def end_range(n, Z, err=s):
    return 4 * Z * err / np.sqrt(n)


def ends(n, L):
    return np.repeat([0.0, L], n // 2)


for n in (2, 3, 6, 10):
    for Z in (2, 4):
        root = brentq(lambda L: 0.5 / exponent_sd(np.linspace(0, L, n)) - Z, 0.01, 9)
        assert abs(root - even_range(n, Z)) < 1e-8
        if n % 2 == 0:
            root = brentq(lambda L: 0.5 / exponent_sd(ends(n, L)) - Z, 0.01, 9)
            assert abs(root - end_range(n, Z)) < 1e-8
assert abs(np.exp(end_range(2, 2)) - np.exp(4 * np.sqrt(2) * s)) < 1e-12

# best placement of six points, by enumeration on a grid of the unit interval
best = max(itertools.combinations_with_replacement(np.linspace(0, 1, 7), N),
           key=lambda pts: np.var(pts))
assert np.allclose(best, ends(N, 1.0))
assert abs(N * np.var(best) - N / 4) < 1e-12

# spread of ln(1+error) for Gaussian relative errors, by quadrature
def log_moment(k):
    return quad(lambda t: np.log1p(s * t)**k * norm.pdf(t), -8, 8)[0]


s_log = np.sqrt(log_moment(2) - log_moment(1)**2)
assert abs(s_log - s * (1 + 1.25 * s**2)) < 5e-5   # next order is s**5

L_a, L_b = even_range(N, 2), even_range(N, 4)
x_a = np.log(R_min) + np.linspace(0, L_a, N)
x_b = np.log(R_min) + np.linspace(0, L_b, N)


def fit_exponent(x, log_sigma):
    xc = x - x.mean(axis=-1, keepdims=True)
    return -np.sum(xc * log_sigma, axis=-1) / np.sum(xc**2, axis=-1)


# the wrong law fitted to noise-free data leaves chi-square Z**2
for x, Z in ((x_a, 2), (x_b, 4)):
    misfit = minimize_scalar(lambda a: np.sum((-x - a + 0.5 * x)**2) / s**2)
    assert abs(misfit.fun - Z**2) < 1e-6

trials = 200000
noise = np.log1p(s * rng.standard_normal((trials, N)))
p_a = fit_exponent(x_a, -x_a + noise)
p_b1 = fit_exponent(x_b, -x_b + noise)
p_bh = fit_exponent(x_b, -0.5 * x_b + noise)
sd_a, sd_b = exponent_sd(x_a), exponent_sd(x_b)
success_a = np.mean(p_a - 0.5 > 2 * sd_a)
wrong_1, wrong_h = np.mean(p_b1 < 0.75), np.mean(p_bh > 0.75)
assert abs(p_b1.mean() - 1) < 0.002 and abs(p_bh.mean() - 0.5) < 0.002
assert abs(p_b1.std() / (sd_b * s_log / s) - 1) < 0.008   # sampling error 0.2 %
assert abs(success_a - 0.5) < 0.01
expected_wrong = norm.cdf(-2 * s / s_log)
assert abs(wrong_1 - expected_wrong) < 0.003
assert abs(wrong_h - expected_wrong) < 0.003

# two stresses compared through their raw ratio, without logarithms
raw_half = brentq(lambda r: (r - r**0.5) / (np.sqrt(2) * s * r**0.5) - 2, 1.01, 9)
raw_one = brentq(lambda r: (r - r**0.5) / (np.sqrt(2) * s * r) - 2, 1.01, 9)
assert raw_half < np.exp(end_range(2, 2)) < raw_one

# ---------- one simulated data set from the 1/R law ----------
R_data = np.exp(x_b)
sigma_true = M * gap / (2 * R_data)
sigma_data = sigma_true * (1 + s * rng.standard_normal(N))
p_data = fit_exponent(x_b, np.log(sigma_data))


def chi2(p):
    residual = np.log(sigma_data) + p * x_b
    return np.sum((residual - residual.mean())**2) / s**2


# ---------- neglected effects ----------
r_err = 0.05                         # relative error of each radius
x_seen = x_b + r_err * rng.standard_normal((trials, N))
p_r = fit_exponent(x_seen, -x_b + noise)
S_b = np.sum((x_b - x_b.mean())**2)
shift_r = -(N - 3) * r_err**2 / S_b
assert abs(p_r.mean() - 1 - shift_r) < 0.0015
s_eff = np.hypot(s, r_err)           # for p = 1, the worse case
assert abs(p_r.std() / exponent_sd(x_b, s_eff) - 1) < 0.03  # higher orders in s and r_err

d_alpha, d_T = 2e-6, 100.0
thermal = M * d_alpha * d_T
p_off_1 = fit_exponent(x_b, np.log(sigma_true + thermal))
sigma_half = sigma_true[0] * np.sqrt(R_min / R_data)
p_off_h = fit_exponent(x_b, np.log(sigma_half - thermal))

soft = 5.0                           # sigma = M e (1 - soft e)
e_gap = gap / (2 * R_data)
p_soft_1 = fit_exponent(x_b, np.log(M * e_gap * (1 - soft * e_gap)))
e_bound = np.array([brentq(lambda e: M * (e**2 - 2 * soft * e**3 / 3) - dgamma / R,
                           1e-6, 0.15) for R in R_data])
p_soft_h = fit_exponent(x_b, np.log(M * e_bound * (1 - soft * e_bound)))
gap_bound = 2 * np.sqrt(dgamma * R_data / M)
assert np.all(gap < gap_bound)       # the fixed gap closes with a gain in energy
for shifted, p0 in ((p_off_1, 1), (p_off_h, 0.5), (p_soft_1, 1), (p_soft_h, 0.5)):
    assert abs(shifted - p0) < 0.25

# ---------- output ----------
print(f"relative stress error s = {s:.2f}; spread of ln stress = {s_log:.5f}")
print("R_max/R_min needed (a: Z=2, b: Z=4)")
print(f" two single stresses: a {np.exp(end_range(2, 2)):.3f}, b {np.exp(end_range(2, 4)):.3f}")
print(f" same, finite-s spread: a {np.exp(end_range(2, 2, s_log)):.3f},"
      f" b {np.exp(end_range(2, 4, s_log)):.3f}")
for n in (3, 6, 10):
    print(f" {n} log-spaced radii: a {np.exp(even_range(n, 2)):.3f},"
          f" b {np.exp(even_range(n, 4)):.3f}")
print(f" 6 stresses, 3 at each end: a {np.exp(end_range(6, 2)):.3f},"
      f" b {np.exp(end_range(6, 4)):.3f}")
print(f" raw ratio, two stresses, Z=2: error from p=1/2 {raw_half:.3f},"
      f" from p=1 {raw_one:.3f}")
print(f"ln range L, 6 log-spaced: a {L_a:.4f}, b {L_b:.4f}")
print(f"sum S, 6 log-spaced: a {np.sum((x_a - x_a.mean())**2):.4f}, b {S_b:.4f}")
print(f"exponent standard deviation: a {sd_a:.4f}, b {sd_b:.4f}")
print(f"radii from {R_min:.1f} nm: a to {np.exp(x_a[-1]):.2f} nm, b to {R_data[-1]:.2f} nm")
print(f"simulated trials: {trials}")
print(f" a: wrong law rejected at 2 sd in {100 * success_a:.1f} %")
print(f" b: wrong choice, true p=1 {100 * wrong_1:.2f} %, true p=1/2 {100 * wrong_h:.2f} %")
print(f" b: wrong choice expected {100 * expected_wrong:.2f} %"
      f" (ideal Gaussian {100 * norm.cdf(-2):.2f} %)")
print(f"rough W inputs: C11 {C11:.0f}, C12 {C12:.0f}, C44 {C44:.0f} GPa")
print(f" gamma_s {gamma_s:.1f}, gamma_gb {gamma_gb:.1f} J/m^2, fixed gap {gap:.2f} nm")
print(f"biaxial modulus: (001) {M:.1f} GPa, (111) {M111:.1f} GPa,"
      f" difference {100 * (M111 / M - 1):.2f} %")
print("R (nm), fixed-gap stress (GPa), simulated stress (GPa), energy bound (GPa)")
for R, st, sd_, g in zip(R_data, sigma_true, sigma_data, gap_bound):
    print(f" {R:6.2f}  {st:6.3f}  {sd_:6.3f}  {M * g / (2 * R):6.2f}")
print(f"fitted exponent {p_data:.3f} +/- {sd_b:.3f}")
print(f" distance from p=1: {(p_data - 1) / sd_b:.2f} sd; from p=1/2: {(p_data - 0.5) / sd_b:.2f} sd")
print(f" chi-square (5 degrees of freedom): p=1 {chi2(1.0):.2f}, p=1/2 {chi2(0.5):.2f}")
print("neglected effects, design b (margin to midpoint 0.25)")
print(f" radius error {100 * r_err:.0f} %: exponent shift {p_r.mean() - 1:.4f}"
      f" (formula {shift_r:.4f}), sd {p_r.std():.4f}")
print(f" effective error {s_eff:.4f}; ratio needed a {np.exp(even_range(N, 2, s_eff)):.3f},"
      f" b {np.exp(even_range(N, 4, s_eff)):.3f}")
print(f" thermal mismatch {d_alpha:.0e} /K times {d_T:.0f} K: stress {thermal:.3f} GPa")
print(f" p=1 with added tension reads {p_off_1:.3f}; p=1/2 with compression {p_off_h:.3f}")
print(f" softening coefficient {soft:.0f}: p=1 reads {p_soft_1:.3f}, p=1/2 bound {p_soft_h:.3f}")
print(f" strain at {R_min:.0f} nm: fixed gap {100 * e_gap[0]:.2f} %,"
      f" linear energy bound {100 * gap_bound[0] / (2 * R_min):.2f} %")
print(f" largest closable gap: {gap_bound[0]:.3f} nm at {R_data[0]:.1f} nm,"
      f" {gap_bound[-1]:.3f} nm at {R_data[-1]:.1f} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
relative stress error s = 0.10; spread of ln stress = 0.10130
R_max/R_min needed (a: Z=2, b: Z=4)
 two single stresses: a 1.761, b 3.100
 same, finite-s spread: a 1.774, b 3.146
 3 log-spaced radii: a 1.761, b 3.100
 6 log-spaced radii: a 1.613, b 2.602
 10 log-spaced radii: a 1.486, b 2.209
 6 stresses, 3 at each end: a 1.386, b 1.922
 raw ratio, two stresses, Z=2: error from p=1/2 1.646, from p=1 1.944
ln range L, 6 log-spaced: a 0.4781, b 0.9562
sum S, 6 log-spaced: a 0.1600, b 0.6400
exponent standard deviation: a 0.2500, b 0.1250
radii from 10.0 nm: a to 16.13 nm, b to 26.02 nm
simulated trials: 200000
 a: wrong law rejected at 2 sd in 49.9 %
 b: wrong choice, true p=1 2.51 %, true p=1/2 2.50 %
 b: wrong choice expected 2.42 % (ideal Gaussian 2.28 %)
rough W inputs: C11 520, C12 205, C44 160 GPa
 gamma_s 3.0, gamma_gb 1.0 J/m^2, fixed gap 0.10 nm
biaxial modulus: (001) 563.4 GPa, (111) 568.7 GPa, difference 0.94 %
R (nm), fixed-gap stress (GPa), simulated stress (GPa), energy bound (GPa)
  10.00   2.817   2.773   16.78
  12.11   2.327   2.220   15.25
  14.66   1.922   2.240   13.86
  17.75   1.587   1.705   12.60
  21.49   1.311   1.381   11.45
  26.02   1.083   1.047   10.41
fitted exponent 0.981 +/- 0.125
 distance from p=1: -0.15 sd; from p=1/2: 3.85 sd
 chi-square (5 degrees of freedom): p=1 2.95, p=1/2 17.75
neglected effects, design b (margin to midpoint 0.25)
 radius error 5 %: exponent shift -0.0120 (formula -0.0117), sd 0.1411
 effective error 0.1118; ratio needed a 1.707, b 2.913
 thermal mismatch 2e-06 /K times 100 K: stress 0.113 GPa
 p=1 with added tension reads 0.938; p=1/2 with compression 0.527
 softening coefficient 5: p=1 reads 0.984, p=1/2 bound 0.450
 strain at 10 nm: fixed gap 0.50 %, linear energy bound 2.98 %
 largest closable gap: 0.596 nm at 10.0 nm, 0.961 nm at 26.0 nm
ALL CHECKS PASSED
```
